# Computing Phase Integrals of Nonlinear Compton Scattering in a Finite Pulse: a program that tests the result

```python
"""Nonlinear Compton scattering in a finite pulse (Hartree atomic units).
Tests: Volkov/Ward/trace identities with Dirac matrices; B0 from gauge
invariance against window, Abel and by-parts evaluations; spinor sum;
Klein-Nishina limit; Poisson aliasing, a priori trapezoid bound, h^4 law."""
import numpy as np
from scipy import constants as sc
from scipy.special import erf, erfc
from scipy.integrate import quad

c = 1/sc.fine_structure
EV = sc.physical_constants['Hartree energy in eV'][0]
ANG = sc.physical_constants['Bohr radius'][0]*1e10
pi = np.pi
I2, Z2, I4 = np.eye(2), np.zeros((2, 2)), np.eye(4)
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]])]
gam = [np.block([[I2, Z2], [Z2, -I2]]).astype(complex)] + [np.block([[Z2, t], [-t, Z2]]) for t in pauli]
met = np.array([1., -1, -1, -1])
ex = np.array([0., 1, 0, 0])
def dot(a, b): return np.sum(met*a*b)
def sl(a): return sum(met[i]*a[i]*gam[i] for i in range(4))
def spinors(p): return (sl(p) + c*I4)[:, :2]/np.sqrt(p[0] + c)

class Kin:
    """Laser along +z, electron along -z, photon at polar angle th, azimuth ph."""
    def __init__(q, w, g, wo, th, ph):
        st, ct, sp, cp = np.sin(th), np.cos(th), np.sin(ph), np.cos(ph)
        q.k = w/c*np.array([1., 0, 0, 1]); q.p = c*np.array([g, 0, 0, -np.sqrt(g*g - 1)])
        q.ko = wo/c*np.array([1, st*cp, st*sp, ct]); q.wo = wo
        q.kp, q.kk = dot(q.k, q.p), dot(q.k, q.ko); q.kq = q.kp - q.kk
        q.s = dot(q.p, q.ko)/q.kq; q.po = q.p + q.s*q.k - q.ko
        q.alv = q.po/q.kq - q.p/q.kp
        q.al, q.be = c*dot(q.alv, ex), c*c*q.kk/(2*q.kp*q.kq)
        q.r = q.kp/q.kq
        q.pol = [np.array([0, ct*cp, ct*sp, -st]), np.array([0, -sp, cp, 0])]
        q.u, q.ub = spinors(q.p), spinors(q.po).conj().T @ gam[0]
        assert abs(dot(q.po, q.po)/c**2 - 1) < 1e-10
    def amp(q, e, B0, B1, B2):
        K, X, S = sl(q.k), sl(ex), sl(e)
        G = S*B0 + c*B1*(X@K@S/(2*q.kq) + S@K@X/(2*q.kp)) + c*c*B2*dot(q.k, e)*K/(2*q.kp*q.kq)
        return q.ub @ G @ q.u
    def m2_spinor(q, *B): return 0.5*sum(np.sum(abs(q.amp(e, *B))**2) for e in q.pol)
    def m2_closed(q, B0, B1, B2):
        return 4*c*c*(-abs(B0)**2 + 0.5*(q.r + 1/q.r)*(abs(B1)**2 - (B0*np.conj(B2)).real))
    def spectrum(q, m2): return q.wo*m2/(16*pi**2*c**3*q.kp*q.kq)

def cosint(z, m, sg):  # int_0^z exp(-x^2/2sg^2) cos(mx) dx, complex z allowed; erf overflows near z = 0 once (m*sg)^2/2 exceeds about 700
    u = np.sqrt(2)*sg
    return 0.5*sg*np.sqrt(pi/2)*np.exp(-(m*sg)**2/2)*(erf((z - 1j*m*sg**2)/u) + erf((z + 1j*m*sg**2)/u))
tau = 2*pi; L = 9*tau
def field(z, a0): return a0*np.exp(-z*z/(2*tau**2))*np.cos(z)
def phase(z, q, a0):
    t2 = tau/np.sqrt(2)
    return q.s*z + q.al*a0*cosint(z, 1, tau) + q.be*a0**2/2*(cosint(z, 0, t2) + cosint(z, 2, t2))
def trap(q, a0, h):
    x = h*np.arange(-int(L/h), int(L/h) + 1); a = field(x, a0); E = np.exp(1j*phase(x, q, a0))
    B1, B2 = h*np.sum(a*E), h*np.sum(a*a*E)
    return -(q.al*B1 + q.be*B2)/q.s, B1, B2
def gl(lo, hi, n=400):  # composite 20-point Gauss-Legendre
    t, wt = np.polynomial.legendre.leggauss(20); d = (hi - lo)/n
    return (lo + d*(np.arange(n)[:, None] + (t + 1)/2)).ravel(), np.tile(wt*d/2, n)

# 1. matrix identities at large recoil, random transverse potentials
q = Kin(0.4*c*c, 1.7, 0.5*c*c, 2.0, 0.6); rng = np.random.default_rng(1)
K = sl(q.k)
def Ev(A, kp): return I4 + K@sl(A)/(2*kp)
def Eb(A, kp): return I4 + sl(A)@K/(2*kp)
def dP(A): return q.s + dot(q.alv, A) - q.be/c**2*dot(A, A)
for _ in range(5):
    A, A2 = [c*np.array([0, *rng.normal(size=2), 0]) for _ in range(2)]
    kin = q.p - A + q.k*(2*dot(q.p, A) - dot(A, A))/(2*q.kp)
    assert abs(sl(kin)@Ev(A, q.kp) - Ev(A, q.kp)@sl(q.p)).max() < 1e-11*c
    assert abs(dP(A) - dot(q.ko, kin)/q.kq) < 1e-11 and dP(A) > 0
    assert abs(q.ub@Eb(A, q.kq)@sl(q.ko)@Ev(A, q.kp)@q.u - dP(A)*q.ub@K@q.u).max() < 1e-10*c*c
    tr = sum(met[m]*np.trace((sl(q.po) + c*I4)@Eb(A, q.kq)@gam[m]@Ev(A, q.kp)
             @(sl(q.p) + c*I4)@Eb(A2, q.kp)@gam[m]@Ev(A2, q.kq)) for m in range(4))
    D = A - A2
    assert abs(-tr/2 - (-4*c*c + (q.r + 1/q.r)*dot(D, D) + 2*q.kk*(dP(A) + dP(A2)))) < 1e-10*c*c
    a = rng.normal(); e = rng.normal(size=4)
    assert abs(q.ub@Eb(c*a*ex, q.kq)@sl(e)@Ev(c*a*ex, q.kp)@q.u - q.amp(e, 1, a, a*a)).max() < 1e-10*c

# 2. weak field, rest frame: Klein-Nishina times spectral photon fluence
w, th, ph, s0, aw = 0.5*c*c, 1.2, 0.4, 1.05, 1e-6
wo = 1/(1/(s0*w) + (1 - np.cos(th))/c**2); q = Kin(w, 1.0, wo, th, ph)
at = aw*tau*np.sqrt(pi/2)*(np.exp(-(s0 - 1)**2*tau**2/2) + np.exp(-(s0 + 1)**2*tau**2/2))
x = wo/(s0*w); kn = 0.5/c**4*x*x*(x + 1/x - 2*(np.sin(th)*np.cos(ph))**2)
ratio_kn = q.spectrum(q.m2_spinor(*trap(q, aw, 0.2)))/(kn*c**3*s0*at**2/(4*pi**2)*s0**2*w/wo**2)
assert abs(ratio_kn - 1) < 1e-5

# 3. worked example
lam, a0, g, wo_eV, thq, tol = 8000.0, 2.0, 20.0, 1500.0, 0.025, 1e-10
w = 2*pi*c/(lam/ANG); wo = wo_eV/EV; q = Kin(w, g, wo, pi - thq, 0.0)
s, al, be = q.s, q.al, q.be
print(f"c = {c:.6f} au; hartree = {EV:.6f} eV; bohr = {ANG:.6f} A")
print(f"laser: lambda = {lam:.0f} A, omega = {w:.7f} Eh = {w*EV:.5f} eV, a0 = {a0}, tau = {tau:.5f}, L = {L:.4f}")
print(f"electron: gamma = {g}, E = {g*c*c:.2f} Eh = {g*c*c*EV:.5e} eV")
print(f"photon: {wo:.5f} Eh = {wo_eV:.0f} eV, lambda' = {2*pi*c/wo*ANG:.5f} A, angle = {thq} rad")
print(f"k.p = {q.kp:.8f}, k.p' = {q.kq:.8f}, k.k' = {q.kk:.6e} au, r = {q.r:.8f}")
print(f"s = {s:.8f}, alpha1 = {al:.8f}, beta2 = {be:.8f}")
for z in (1.3, -7.7, 20.0):  # phase against adaptive quadrature
    ref = quad(lambda t: s + al*field(t, a0) + be*field(t, a0)**2, 0, z, epsabs=1e-12, epsrel=1e-12, limit=200)[0]
    assert abs(phase(z, q, a0) - ref) < 1e-10
n = 1024; xs = -L + 2*L/n*np.arange(n); F = np.fft.fft(al*field(xs, a0) + be*field(xs, a0)**2)
kf = 2*pi*np.fft.fftfreq(n, 2*L/n); G = np.zeros(n, complex); G[1:] = F[1:]/(1j*kf[1:])
Pf = np.fft.ifft(G).real; Pf = (s + F[0].real/n)*xs + Pf - Pf[n//2]
efft = abs(Pf - phase(xs, q, a0)).max(); assert efft < 1e-11
X, W = gl(-L, L); aX = field(X, a0); EX = np.exp(1j*phase(X, q, a0)); dX = s + al*aX + be*aX**2
Pinf = phase(L, q, a0).real - s*L
R1, R2 = np.sum(W*aX*EX), np.sum(W*aX**2*EX); R0 = -(al*R1 + be*R2)/s
print(f"Phi' min = {dX.min():.4f}, max = {dX.max():.4f}; 2pi/max = {2*pi/dX.max():.4f}; Phi_inf = {Pinf:.6f} rad")
print(f"FFT phase error = {efft:.1e} rad")
# Poisson identity
h = 0.8; alias = sum(np.sum(W*aX*EX*np.exp(2j*pi*m*X/h)) for m in range(-4, 5) if m)
assert abs(trap(q, a0, h)[1] - R1 - alias) < 1e-11
print(f"h = {h}: T_h - B1 = {(trap(q, a0, h)[1]-R1).real:.9e}, alias sum = {alias.real:.9e}")
# a priori bound
ys = np.linspace(0.05, 2.5, 50); xm = np.arange(-L, L, 0.05); M = {}
for sg in (1, -1):
    Zc = xm[None, :] + 1j*sg*ys[:, None]; aa = abs(field(Zc, a0)); ee = np.exp(-phase(Zc, q, a0).imag)
    M[sg, 1], M[sg, 2] = 0.05*np.sum(aa*ee, 1), 0.05*np.sum(aa*aa*ee, 1)
def cut(h): return a0*tau*np.sqrt(2*pi)*erfc((L - h)/(np.sqrt(2)*tau))
def bounds(h):
    b1, b2 = [sum(np.min(M[sg, j]/np.expm1(2*pi*ys/h)) for sg in (1, -1)) + cut(h) for j in (1, 2)]
    return (abs(al)*b1 + be*b2)/s, b1, b2
print("h, points, err B0, bound B0, err B1, bound B1, err B2, bound B2")
for h in (1.5, 1.0, 0.7, 0.5, 0.4, 0.3, 0.25, 0.2):
    T, b = trap(q, a0, h), bounds(h); er = [abs(T[0] - R0), abs(T[1] - R1), abs(T[2] - R2)]
    assert all(er[j] <= b[j] + 2e-12 for j in range(3))  # 2e-12: rounding floor
    print(f"{h:.2f} {2*int(L/h)+1} " + " ".join(f"{er[j]:.1e} {b[j]:.1e}" for j in range(3)))
h = 1.0
while max(bounds(h)) > tol: h *= 0.95
B0, B1, B2 = trap(q, a0, h)
assert max(abs(B0 - R0), abs(B1 - R1), abs(B2 - R2)) < tol
print(f"tol = {tol:.0e}: h = {h:.5f}, points = {2*int(L/h)+1}, max bound = {max(bounds(h)):.1e}, truncation = {cut(h):.1e}")
print(f"B0 = {B0.real:.10f}, B1 = {B1.real:.10f}, B2 = {B2.real:.10f} (Im < {max(abs(B0.imag), abs(B1.imag), abs(B2.imag), 1e-16):.0e})")
# B0 by independent routes
Bcut = np.sum(W*EX); assert abs(Bcut - R0 - 2/s*np.sin(s*L + Pinf)) < 1e-10
print(f"hard cut at L: {Bcut.real:.10f}, (2/s) sin Phi(L) = {2/s*np.sin(s*L+Pinf):.10f}")
for sw in (2.0, 4.0, 16.0):
    Wd = L + 7*sw; m = int((Wd + 7*sw)/0.15); x = 0.15*np.arange(-m, m + 1)
    Bw = 0.15*np.sum(0.5*(erf((x + Wd)/sw) - erf((x - Wd)/sw))*np.exp(1j*phase(x, q, a0)))
    pred = 2/s*np.sin(s*Wd + Pinf)*np.exp(-(s*sw)**2/4)
    assert abs(Bw - R0 - pred) < 1e-10
    print(f"window sigma = {sw:.0f}, W = {Wd:.4f}: B0w = {Bw.real:.10f}, predicted excess = {pred:.4e}")
assert abs(Bw - B0) < 3e-10
def abel(eta):
    PL = s*L + Pinf
    return np.sum(W*EX*np.exp(-eta*abs(X))) + np.exp(-eta*L)*(np.exp(1j*PL)/(eta - 1j*s) + np.exp(-1j*PL)/(eta + 1j*s))
e4, e5 = abel(1e-4) - R0, abel(1e-5) - R0
assert 8 < abs(e4/e5) < 12 and abs(2*abel(5e-6) - abel(1e-5) - R0) < 1e-6
print(f"Abel excess: eta = 1e-4: {e4.real:.4e}, eta = 1e-5: {e5.real:.4e}")
da = a0*np.exp(-X*X/(2*tau**2))*(-X/tau**2*np.cos(X) - np.sin(X))
Bp = -1j*np.sum(W*(al + 2*be*aX)*da/dX**2*EX); assert abs(Bp - R0) < 1e-10
print(f"by-parts form B0 = {Bp.real:.10f}")
scale = abs(q.ub@sl(q.k)@q.u).max()
wg, wb = [abs(q.amp(q.ko, b, R1, R2)).max()/scale for b in (Bw, Bcut)]
assert wg < 1e-9 and abs(wb - s*abs(Bcut - R0)) < 1e-9
print(f"Ward residual |M.k'|/|ubar kslash u|: window {wg:.1e}, hard cut {wb:.6f}")
m2s, m2c = q.m2_spinor(Bw, R1, R2), q.m2_closed(B0, B1, B2)
assert abs(m2s/m2c - 1) < 1e-8
print(f"<|M|^2>: spinors {m2s:.8e}, closed form {m2c:.8e} au")
print(f"d2P/dw dOmega = {q.spectrum(m2c):.6e} /Eh/sr = {q.spectrum(m2c)/EV:.6e} /eV/sr")
print(f"with hard-cut B0 (spinors, radiation-gauge eps): {q.spectrum(q.m2_spinor(Bcut, R1, R2))/EV:.6e} /eV/sr")
print(f"weak-field spectrum / Klein-Nishina = {ratio_kn:.9f}")

# 4. cos^2 envelope: algebraic convergence
N = 4; terms = [(0.5, 1.0), (0.25, 1 + 1/N), (0.25, 1 - 1/N)]
def si(f, x): return x if abs(f) < 1e-12 else np.sin(f*x)/f
def ph2(x):
    one = sum(cf*si(f, x) for cf, f in terms)
    two = sum(c1*c2*(si(f1 - f2, x) + si(f1 + f2, x))/2 for c1, f1 in terms for c2, f2 in terms)
    return s*x + al*a0*one + be*a0**2*two
def f1(x): return a0*np.cos(x/(2*N))**2*np.cos(x)*np.exp(1j*ph2(x))
X2, W2 = gl(-N*pi, N*pi, 100); ref = np.sum(W2*f1(X2)); Pb = ph2(N*pi)
print(f"cos^2 pulse N = {N}: B1 = {ref.real:.10f}, Phi(N pi) = {Pb:.6f} rad")
for n in (256, 512):
    h = 2*pi*N/n; err = h*np.sum(f1(-N*pi + h*np.arange(n + 1))) - ref
    em = -h**4/120*1j*s*a0*(-1)**N/(4*N*N)*(np.exp(1j*Pb) - np.exp(-1j*Pb))
    assert abs(err/em - 1) < 1e-2  # next term is of relative order h^2
    print(f"h = {h:.5f}: error = {err.real:.4e}, Euler-Maclaurin = {em.real:.4e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
c = 137.035999 au; hartree = 27.211386 eV; bohr = 0.529177 A
laser: lambda = 8000 A, omega = 0.0569542 Eh = 1.54980 eV, a0 = 2.0, tau = 6.28319, L = 56.5487
electron: gamma = 20.0, E = 375577.30 Eh = 1.02200e+07 eV
photon: 55.12398 Eh = 1500 eV, lambda' = 8.26561 A, angle = 0.025 rad
k.p = 2.27674288, k.p' = 2.27640856, k.k' = 3.343175e-04 au, r = 1.00014686
s = 0.75691071, alpha1 = 0.60532018, beta2 = 0.60566743
Phi' min = 0.6057, max = 4.3902; 2pi/max = 1.4312; Phi_inf = 6.745110 rad
FFT phase error = 1.5e-14 rad
h = 0.8: T_h - B1 = 2.599206855e-01, alias sum = 2.599206855e-01
h, points, err B0, bound B0, err B1, bound B1, err B2, bound B2
1.50 75 5.9e+00 2.0e+01 1.6e+00 8.9e+00 5.8e+00 1.6e+01
1.00 113 2.5e+00 4.2e+00 8.5e-01 1.5e+00 2.3e+00 3.7e+00
0.70 161 2.7e-01 3.2e-01 8.5e-02 9.9e-02 2.6e-01 3.1e-01
0.50 227 4.7e-03 5.0e-03 1.2e-03 1.3e-03 4.7e-03 5.0e-03
0.40 283 7.4e-05 7.6e-05 1.7e-05 1.8e-05 7.5e-05 7.8e-05
0.30 377 3.1e-08 3.1e-08 6.2e-09 6.2e-09 3.2e-08 3.3e-08
0.25 453 3.3e-11 3.4e-11 6.1e-12 6.2e-12 3.6e-11 3.6e-11
0.20 565 2.8e-15 5.9e-16 3.3e-15 1.1e-16 1.9e-15 6.3e-16
tol = 1e-10: h = 0.25034, points = 451, max bound = 3.8e-11, truncation = 1.0e-17
B0 = 3.0456749127, B1 = -8.5974719612, B2 = 4.7863219196 (Im < 6e-16)
hard cut at L: 1.3071863981, (2/s) sin Phi(L) = -1.7384885146
window sigma = 2, W = 70.5487: B0w = 2.3923814016, predicted excess = -6.5329e-01
window sigma = 4, W = 84.5487: B0w = 3.3124057874, predicted excess = 2.6673e-01
window sigma = 16, W = 168.5487: B0w = 3.0456749128, predicted excess = 2.1843e-16
Abel excess: eta = 1e-4: -2.2981e-03, eta = 1e-5: -2.2990e-04
by-parts form B0 = 3.0456749128
Ward residual |M.k'|/|ubar kslash u|: window 2.3e-13, hard cut 1.315881
<|M|^2>: spinors 3.76049090e+06, closed form 3.76049090e+06 au
d2P/dw dOmega = 9.842314e-02 /Eh/sr = 3.616984e-03 /eV/sr
with hard-cut B0 (spinors, radiation-gauge eps): 4.558933e-03 /eV/sr
weak-field spectrum / Klein-Nishina = 1.000000000
cos^2 pulse N = 4: B1 = -7.9721527849, Phi(N pi) = 15.219902 rad
h = 0.09817: error = 1.7219e-08, Euler-Maclaurin = 1.7173e-08
h = 0.04909: error = 1.0740e-09, Euler-Maclaurin = 1.0733e-09
ALL CHECKS PASSED
```
